# Polarisable dipole sheet in a vacuum capacitor: effective gap and voltage shift, part 2

A flat sheet of identical upright molecules, $N$ per unit area, lies in a vacuum gap of width $D$ between metal plates. The problem is how the sheet changes the relation between voltage and plate charge, and how the effects of permanent moment $p_0$ and normal polarisability $\alpha$ separate.

Formulas use Gaussian atomic units. The $z$ axis points from the lower plate (charge density $+\sigma$) to the upper ($-\sigma$); moments and fields are positive along $+z$. $V$ is the potential drop from lower to upper plate, and $E_0=4\pi\sigma$ is the field of the plate charge. A dipole $p=q\delta$ is a charge $-q$ a distance $\delta$ below $+q$; averaged over the plane, the sheet is two charged layers, where the mean field jumps by $-4\pi Nq$ and $+4\pi Nq$.

The field at a dipole, away from the plates, is

$$F=E_0-Sp. \tag{4}$$

Here $S=\sum1/r^3$ runs over the neighbours; $S=9.0336/a^3$ on a square lattice of spacing $a$. An image layer at distance $z$ adds, with reciprocal lattice vectors $\mathbf G$,

$$E_{\text{layer}}=2\pi Np\sum_{\mathbf G\neq0}G\,e^{-Gz}. \tag{3}$$

For rigid orientation and $p=p_0+\alpha F$,

$$V=E_0\left[D-\frac{4\pi N\alpha}{1+\alpha S}\right]-\frac{4\pi Np_0}{1+\alpha S}. \tag{6}$$

The bracket is the effective gap $D_{\text{eff}}$, and

$$C=\frac{d\sigma}{dV}=\frac1{4\pi D_{\text{eff}}}. \tag{8}$$

The plate test in the table checked this gap for $D=3a$, sheet height $1.2a$ and $\alpha=0.05a^3$.

With a hyperpolarisability $\beta$, $p=p_0+\alpha F+\tfrac12\beta F^2$ and $\alpha_1=\alpha+\beta F$ give

$$\frac{dp}{dE_0}=\frac{\alpha_1}{1+\alpha_1S}. \tag{10}$$

Part (f) tested this on two upright hydrogen fluoride molecules side by side, 8.0 Å apart. The predicted change of polarisability per molecule was $-0.001027$ Å$^3$ with $\beta$ and $-0.001352$ Å$^3$ without; Hartree–Fock (aug-cc-pVDZ) gave $-0.001000$ Å$^3$. The test was repeated with extra diffuse shells.

### (g) What happens if the molecules can turn?

**Solution.** Consider first a classical moment $p_0$ that turns freely at temperature $T$. In a field $F$ its energy is $-p_0F\cos\theta$. With $y=p_0F/kT$, the thermal average is

$$\langle\cos\theta\rangle=\frac{\int_{-1}^{1}u\,e^{yu}\,du}{\int_{-1}^{1}e^{yu}\,du}\approx\frac{\int_{-1}^{1}(u+yu^2)\,du}{\int_{-1}^{1}(1+yu)\,du}=\frac{2y/3}{2}=\frac y3$$

for $y\ll1$. The mean moment is $p_0\langle\cos\theta\rangle=p_0^2F/(3kT)$, so turning adds the polarisability

$$\alpha_{\text{turn}}=\frac{p_0^2}{3kT}. \tag{12}$$

In this case the permanent moment gives no voltage shift at zero field and acts through the effective gap instead. The rigid orientation assumed so far is therefore essential.

Now let an anchor hold the molecule upright with the energy $-W\cos\theta$, where $W\gg kT$. A field changes $W$ to $W+p_0F$. With $v=1-\cos\theta$, the classical weight is $e^{-Wv/kT}\,dv$, and its upper limit may be moved to infinity. Then $\langle v\rangle=kT/W$ and

$$\langle\cos\theta\rangle\approx1-\frac{kT}{W},\qquad \alpha_{\text{turn}}=p_0^2\frac{d\langle\cos\theta\rangle}{dW}\approx\frac{p_0^2kT}{W^2}. \tag{13}$$

A strong anchor restores the rigid limit. Classically, the added polarisability falls as $1/W^2$, and the moment loses the fraction $kT/W$. For a light molecule in a very strong anchor, zero-point motion exceeds the thermal motion, and the approach is slower: the two quantities then fall as $W^{-3/2}$ and $W^{-1/2}$.

### (h) Evaluate the sheet for upright hydrogen fluoride at one molecule per square nanometre.

**Solution.** The molecules stand on a square lattice with $a=1.0$ nm, in the middle of a vacuum gap of 5.0 nm. The field of the plate charge is 1.0 MV/cm, which corresponds to a plate charge of 0.0885 µC/cm². The bond length is set to 0.92 Å. Restricted Hartree–Fock in the aug-cc-pVTZ basis gives

$$p_0=0.4021\ e\,\text{Å},\qquad \alpha=0.8513\ \text{Å}^3 .$$

In going from aug-cc-pVDZ to this basis, $p_0$ changed by $-0.30\%$ and $\alpha$ by $2.24\%$. The larger aug-cc-pVQZ basis moves $p_0$ by a further $-0.0006\ e$ Å and $\alpha$ by $+0.005$ Å$^3$, so the last digits shown are not converged.

With lengths in ångström, $N=0.01$ Å$^{-2}$ and $S=9.0336/1000$ Å$^{-3}$. Then

$$\alpha S=0.8513\times0.0090336=0.00769,$$

$$\frac{4\pi N\alpha}{1+\alpha S}=\frac{4\pi\times0.01\times0.8513}{1.00769}\ \text{Å}=0.106\ \text{Å}=0.0106\ \text{nm}.$$

The effective gap is 4.989 nm. The capacitance rises from 0.1771 to 0.1775 µF/cm², or by 0.21%.

For the voltage, a potential of one elementary charge per ångström is 14.40 V. The permanent moments remove

$$\frac{4\pi Np_0}{1+\alpha S}=\frac{4\pi\times0.01\times0.4021\times14.40}{1.00769}\ \text{V}=0.722\ \text{V}$$

from the drop. The polarisability removes $1.0$ MV/cm $\times\,0.0106$ nm $=1.06$ mV. The total is

$$V=0.5000-0.0011-0.7220=-0.223\ \text{V}.$$

The voltage is opposite in sign to that of the empty capacitor with the same charge, since the step at the sheet exceeds the drop across the gap. At this field the permanent moments matter about 700 times more than the polarisability for the voltage, yet in the linear model they leave the capacitance untouched.

### (i) How large are the effects left out?

**Solution.** *Electron correlation.* Second-order Møller–Plesset theory (MP2) in the same basis changes $p_0$ by $-6.3\%$ and $\alpha$ by $+10.6\%$, relative to Hartree–Fock. The gap reduction grows by nearly the same 10.6%, because $\alpha S$ is small, and the voltage shift falls to about 0.68 V. These changes indicate the size of the error. In the aug-cc-pVQZ basis they are $-5.9\%$ and $+10.3\%$. They are not the last word on correlation.

*Bond stretching.* The bond length was held fixed. In a static field $F$ the bond stretches by $x$, which minimises $\tfrac12kx^2-p_0'xF$, where $k$ is the force constant and $p_0'$ the derivative of the moment with respect to bond length. Hence $x=p_0'F/k$, and the polarisability grows by $p_0'^2/k$. With both derivatives taken at 0.92 Å, Hartree–Fock in the aug-cc-pVDZ basis gives about 0.039 Å$^3$ for this term, or 4.6% of $\alpha$. The formula assumes a bond that rests at its energy minimum when the field is absent. At the Hartree–Fock minimum, 0.90 Å, the term is about 0.033 Å$^3$. The aug-cc-pVTZ basis moves these two values by less than 0.001 Å$^3$, but correlation matters more: MP2 in that basis has its minimum at 0.92 Å and gives about 0.0285 Å$^3$, or 3% of the MP2 value of $\alpha$.

*Hyperpolarisability.* Each molecule costs 20.9 meV in the field of its neighbours, taken as its moment times that field. Division by $p_0$ gives a neighbour field of $0.0209/0.4021=0.052$ V/Å, or 5.2 MV/cm, directed against the moment. It exceeds the field of the plate charge fivefold. Even so, $\beta$ raises the gap reduction by a mere 0.14%, or 0.12% if the basis is given one more diffuse shell of each angular momentum. The pair in part (f) makes this plausible. There $\beta$ contributed $0.001352-0.001027=0.000325$ Å$^3$ in the field $p_0/r^3$, with $1/r^3=1/512$ Å$^{-3}$. The neighbours in the sheet give a field $0.0090336\times512=4.63$ times as large, and the plate field cancels about a fifth of it. The estimate is $0.000325\times4.63\times0.8=0.0012$ Å$^3$, or 0.14% of $\alpha$. The pair with the extra diffuse shells gives 0.0009 Å$^3$, or 0.11%.

*Plates.* The two nearest image layers lie $5a$ from the sheet. With the four shortest vectors $G=2\pi/a$ in (3), the relative change of $S$ is

$$\frac{2\times2\pi\times4\times2\pi\,e^{-10\pi}}{9.0336}=8\times10^{-13}.$$

*Disorder.* Let the molecules occupy, at random, one quarter of the sites of a square lattice with half the spacing, so that $N$ is unchanged. The full finer lattice has a neighbour sum $8S$, and a quarter of it is $2S$. In mean field both terms of the voltage law then change by the factor $1.00769/1.01538$, or by $-0.76\%$. Solving the coupled equations for 30 random fillings of a periodic cell with 100 molecules gives an average change of $-0.74\%$, with a statistical uncertainty of about 0.015 percentage points. With 1500 fillings of the same cell the average settles at $-0.746\%$, with an uncertainty of 0.002 percentage points. The mean-field value is $-0.757\%$ to the same digits. Most of the difference comes from the finite cell: with exactly 100 of its 400 sites filled, each site other than a molecule's own is occupied with probability $99/399$ instead of $1/4$.

*Turning.* The 20.9 meV that one molecule has in the field of all the others is close to $kT=25.9$ meV at 300 K. The interaction energy of the whole sheet is half of this per molecule, because each pair is shared. Upright neighbours repel, so the sheet needs an anchor much stronger than this. Assume an anchoring amplitude of 1.0 eV. The field of the neighbours reduces it to $W=0.979$ eV, and $kT/W=0.0264$. Equation (13) gives $\langle\cos\theta\rangle\approx0.974$. For the polarisability, (12) and (13) combine to

$$\alpha_{\text{turn}}\approx3\left(\frac{kT}{W}\right)^2\frac{p_0^2}{3kT}=3\times0.0264^2\times30.02\ \text{Å}^3=0.063\ \text{Å}^3 .$$

The thermal average over the quantum states of a rigid rotor in the same potential gives 0.959 and 0.066 Å$^3$. The mean cosine is lower than the classical one because the quantum rotor has zero-point motion. Turning thus lowers the voltage shift by about 4%, or 0.03 V, and adds about 8% to $\alpha$.

Without an anchor the picture changes. The free quantum rotor has $\alpha_{\text{turn}}=29.02$ Å$^3$, against the classical 30.02 Å$^3$. The electronic part should now be averaged over orientations. The upright value of 0.85 Å$^3$ is kept for it here, which matters little because it is only about 3% of the total. The total polarisability of 29.87 Å$^3$ gives $\alpha S=0.270$ and, in mean field, a gap reduction of

$$\frac{4\pi\times0.01\times29.87}{1.270}\ \text{Å}=2.96\ \text{Å}=0.296\ \text{nm},$$

28 times that of the rigid sheet, with no voltage shift at zero field. The coupling to any one nearest neighbour, $p_0^2/a^3=2.3$ meV, is small compared with $kT$, and the local field is a sum over many neighbours. Mean field is therefore a good approximation here. A Monte Carlo simulation of classical rotors with this coupling, without the electronic part and in a periodic cell of 36 molecules, gives a response reduced by the factor $0.784\pm0.001$, against 0.787 in mean field.

*Tunnelling.* In a barrier of height $w$ above the electron's energy, the Schrödinger equation reads $\psi''=2w\psi$. The wave decays as $e^{-\kappa z}$ with $\kappa=\sqrt{2w}$, and the transmitted probability contains the factor $e^{-2\kappa D}$. Take a rough work function of 4.5 eV and lower the barrier everywhere by both the drop across the gap and the step at the sheet: $w=4.5-0.500-0.722=3.278$ eV. The factor is then about $10^{-40}$. This estimate uses the plane-averaged potential and ignores the lowering of the barrier by the electron's own image charge. Within it, direct tunnelling is negligible.

### (j) What carries over to a high-k gate stack?

**Solution.** The density of $10^{14}$ cm$^{-2}$ is roughly that of the dipole layer attributed to lanthanum at the HfO$_2$/SiO$_2$ interface of a capped gate stack. Voltage shifts there are roughly a few tenths of a volt, so 0.72 V is on the high side. Hydrogen fluoride is a computable stand-in, and a 5 nm vacuum gap is not a gate oxide. The assumption that real stacks break most plainly is the vacuum around the dipoles. If the two charged layers of part (a) lie in a medium of relative permittivity $\varepsilon$, Gauss's law for the mean field gives jumps of $4\pi Nq/\varepsilon$, and the step shrinks to $4\pi Np/\varepsilon$. With rough permittivities of 4 for SiO$_2$ and 20 for HfO$_2$, 0.72 V becomes about 0.18 V or 0.04 V. This is a macroscopic estimate: on the scale of one bond the permittivity is not well defined, and the moment of a real interface bond differs from that of the free molecule.

The separation of roles carries over under stated conditions. If the moments are held rigidly and respond linearly, a change of $p_0$ at fixed $\alpha$, $N$ and geometry moves the charge–voltage line without changing its slope. If $N$, the lateral arrangement of the dipoles, the layer thicknesses and the permittivities of the surrounding layers are also known to be unchanged, a change of slope points to a changed polarisability, to moments that turn, or to a field-dependent response. Both statements assume metal plates and no trapped charge. In a gate stack on silicon, depletion of the semiconductor and interface traps also affect the slope. The charge–voltage relation is then a curve, and a rigid dipole layer that merely shifts it still changes the slope read at a fixed gate voltage. The main computed values are collected in the numerical output below.

## Table of computed values

```
square-lattice constant S*a^3: 9.0336
same, direct sum: 9.0336
plate test, gap from Green function: 2.56718 a
plate test, gap from formula: 2.56718 a
pair test, distance: 8.0 angstrom
pair test, change of alpha, Hartree-Fock: -0.001000 angstrom^3
pair test, local-field law with beta: -0.001027 angstrom^3
pair test, local-field law without beta: -0.001352 angstrom^3
bond length (input): 0.92 angstrom
lattice spacing (input): 1.0 nm
plate distance (input): 5.0 nm
field E0 (input): 1.0 MV/cm
temperature (input): 300 K
areal density: 1.0e+14 cm^-2
plate charge: 0.0885 uC/cm2
moment p0, aug-cc-pVTZ: 0.4021 e angstrom
alpha, aug-cc-pVTZ: 0.8513 angstrom^3
basis shift DZ to TZ, p0: -0.30 %
basis shift DZ to TZ, alpha: 2.24 %
alpha*S: 0.00769
gap reduction: 0.01062 nm
gap reduction, converted: 0.1062 angstrom
effective gap: 4.98938 nm
capacitance, empty gap: 0.17708 uF/cm2
capacitance, with sheet: 0.17746 uF/cm2
capacitance rise: 0.213 %
voltage drop of empty gap: 0.5000 V
drop removed by polarisability: 1.062 mV
drop removed by fixed moments: 0.7220 V
total voltage drop: -0.2231 V
MP2 change of p0: -6.32 %
MP2 change of alpha: 10.60 %
gap reduction change by beta: 0.138 %
plate images, relative change of S: 7.9e-13
random sites, change of both terms: -0.74 %
moment times neighbour field: 20.87 meV
thermal energy kT: 25.85 meV
anchoring amplitude (input): 1.0 eV
anchored, mean cosine of tilt: 0.9586
anchored, turning polarisability: 0.0664 angstrom^3
free rotor, turning polarisability: 29.02 angstrom^3
free rotor, classical p0^2/(3kT): 30.02 angstrom^3
free rotor, mean-field gap reduction: 0.2956 nm
work function (rough input): 4.5 eV
lowest barrier used in bound: 3.278 eV
log10 of tunnelling exponential: -40.3
```
